\section*{Why Hubbard resistivity grows linearly with temperature above the bandwidth}

\section{The question}

In a low-temperature metal described by Boltzmann theory the Fermi surface is nearly fixed, so a resistivity proportional to temperature means a scattering rate proportional to temperature. Consider instead electrons on a lattice at a temperature $T$ far above their whole bandwidth $W$. Every band state is then about equally occupied, no Fermi surface is left, and the phase space for collisions cannot grow further. Why should the resistivity still rise in proportion to $T$, and what sets its slope?

The system is the Hubbard model on a bipartite lattice,
\begin{equation}
H=-t\sum_{\langle ij\rangle\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+c^\dagger_{j\sigma}c_{i\sigma}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow},
\end{equation}
with $V$ sites, spacing $a$ and a volume $a^3$ per site. The algebra uses atomic units, $\hbar=e=1$, with $T$ an energy; the symbol $e$ is kept where it shows the role of charge. The chemical potential is $\mu=U/2$. The replacement $c_{i\sigma}\to(-1)^i c^\dagger_{i\sigma}$, with opposite signs on the two sublattices, leaves $H-\mu N$ unchanged and turns $n_i$ into $2-n_i$. Hence $\langle n_i\rangle=1$ at every temperature. The same replacement reverses the particle current but not the heat current, so correlations between the two vanish. Charge then diffuses without dragging heat, and a single diffusivity $D$ describes it.

\section{The mechanism: two factors in the conductivity}

Let a slowly varying potential energy $\phi(x)$ act on the electrons. Particles drift down its slope and diffuse down their own density gradient, so with $n$ electrons per site the particle current density is
\begin{equation}
j=-\frac{\sigma}{e^2}\frac{d\phi}{dx}-\frac{D}{a^3}\frac{dn}{dx}.
\end{equation}
In equilibrium $j=0$, while $\mu(n)+\phi$ is uniform. With the compressibility $\chi=\partial n/\partial\mu$, uniformity gives $dn/dx=\chi\,d\mu/dx=-\chi\,d\phi/dx$. Inserting this and setting $j=0$,
\begin{equation}
\sigma=\frac{e^2\chi D}{a^3},\qquad \rho=\frac{a^3}{e^2\chi D}.
\label{ne}
\end{equation}
This is the Nernst--Einstein relation. It needs local equilibrium and linear response, but no quasiparticles.

The two factors answer different questions. $D$ says how fast a density disturbance spreads; $\chi$ says how much density a given change of chemical potential moves. When $T$ is far above both the bandwidth and $U$, the spreading is set by $t$ and $U$, which know nothing of $T$. The density response, however, keeps weakening, because occupations depend on $\mu$ through the ratio $\mu/T$. The resistivity grows because a field biases the electrons less, not because they collide more often.

\section{The compressibility}

In the grand canonical ensemble $\langle N\rangle=T\,\partial\ln Z/\partial\mu$. A second derivative gives
\begin{equation}
\chi=\frac1V\frac{\partial\langle N\rangle}{\partial\mu}=\frac{\langle\delta N^2\rangle}{TV},\qquad \delta N=N-\langle N\rangle .
\label{fluct}
\end{equation}
At infinite temperature and filling $n$, each spin state of each site is independently occupied with probability $n/2$. To first order in $1/T$ beyond this limit the free energy per site is the entropy term plus the mean of $H$. Hopping has no mean in this ensemble, and the repulsion contributes $U(n/2)^2$:
\begin{equation}
f=2T\left[\frac n2\ln\frac n2+\left(1-\frac n2\right)\ln\left(1-\frac n2\right)\right]+\frac{Un^2}{4}.
\end{equation}
Differentiating once and then again,
\begin{align}
\mu&=\frac{\partial f}{\partial n}=T\ln\frac{n}{2-n}+\frac{Un}{2},\\
\frac1\chi&=\frac{\partial\mu}{\partial n}=T\left(\frac1n+\frac1{2-n}\right)+\frac U2=\frac{2T}{n(2-n)}+\frac U2 ,
\end{align}
with corrections of order $1/T$. At $n=1$ the leading behaviour is $\chi=1/(2T)$.

The next term at half filling follows from two simple cases. For $t=0$, the four states of a site have energies $0,-U/2,-U/2,0$ relative to $\mu n$. The empty and doubly occupied states have $(n-1)^2=1$, so
\begin{equation}
\langle(n-1)^2\rangle=\frac{1}{1+e^{U/2T}},\qquad \frac1\chi=T\left(1+e^{U/2T}\right)=2T+\frac U2+\frac{U^2}{8T}+\dots
\label{atomic}
\end{equation}
For $U=0$ the variance per site is $2\overline{f_\varepsilon(1-f_\varepsilon)}$, where $f_\varepsilon$ is the Fermi function and the bar averages over band energies $\varepsilon$. Since $f_\varepsilon(1-f_\varepsilon)\simeq\frac14(1-\varepsilon^2/4T^2)$ and $\overline{\varepsilon^2}=zt^2$ for $z$ neighbours, $1/\chi$ becomes $2T+zt^2/(2T)$. A mixed term with one hop and one power of $U$ has zero trace, so at this order the two corrections add:
\begin{equation}
\frac1\chi=2T+\frac U2+\frac1T\left(\frac{U^2}{8}+\frac{zt^2}{2}\right)+O(T^{-2}).
\label{chi}
\end{equation}

Equation (\ref{atomic}) also shows where the argument fails. If $W\ll T\ll U$, the temperature exceeds the bandwidth, yet at half filling $1/\chi\simeq Te^{U/2T}$, which is exponentially large and falls as $T$ rises: charge fluctuations are frozen out. The condition for the result at half filling is therefore $T\gg W$ and $T\gg U$.

Away from half filling the intermediate window behaves differently. For $n<1$ and no double occupancy, a site is empty with probability $1-n$ and carries either spin with probability $n/2$. The entropy gives $\mu=T\ln[n/(2(1-n))]$, hence $1/\chi=T/[n(1-n)]$. The compressibility again falls as $1/T$, with a different coefficient. There, however, the symmetry that separates charge from heat at half filling is absent, so $\sigma a^3/(e^2\chi)$ need not be the diffusivity of a density disturbance.

\section{The diffusivity}

\subsection{From spreading to the current correlation}

On an open lattice let $P=\sum_i x_in_i$ and $J=dP/dt=i[H,P]$. The spread of density correlations is measured by
\begin{equation}
M(s)=\sum_{ij}(x_i-x_j)^2\,\mathrm{Re}\langle\delta n_i(s)\,\delta n_j\rangle ,
\end{equation}
where $s$ is time. Expand the square. The terms in $x_i^2$ sum over $j$ to $\sum_i x_i^2\langle\delta n_i(s)\delta N\rangle$. Because $N$ is conserved and the ensemble is stationary, this does not depend on $s$; the same holds for the terms in $x_j^2$. What remains is
\begin{equation}
M(s)=\text{const}-2\,\mathrm{Re}\langle\delta P(s)\,\delta P\rangle .
\end{equation}
One derivative gives $\langle J(s)\delta P\rangle=\langle J\,\delta P(-s)\rangle$ by stationarity. Differentiating the second form gives $-\langle J\,J(-s)\rangle=-\langle J(s)J\rangle$. Thus
\begin{equation}
\frac{d^2M}{ds^2}=2C(s),\qquad C(s)=\mathrm{Re}\langle J(s)J\rangle .
\label{spread}
\end{equation}
This identity was tested at two times on an open four-site chain by evolving the densities directly.

If disturbances obey $\partial_s\delta n=D\,\partial_x^2\delta n$, the correlation function obeys the same equation. Two integrations by parts then show that its second moment grows at the rate $2D$ times its total weight, which is $\langle\delta N^2\rangle$. Since $M$ is even in $s$, $M'(0)=0$ and $M'(s)=2\int_0^sC$. Therefore
\begin{equation}
D=\frac{M'(s)}{2\langle\delta N^2\rangle}=\frac{1}{\langle\delta N^2\rangle}\int_0^{s}C(s')\,ds' ,
\label{D}
\end{equation}
for $s$ long compared with the decay of $C$ but short compared with the time to reach the boundary. Combining (\ref{ne}), (\ref{fluct}) and (\ref{D}) yields
\begin{equation}
\sigma=\frac{e^2}{a^3}\,\frac{1}{TV}\int_0^\infty C(s)\,ds ,
\label{kubo}
\end{equation}
the dc Kubo formula. The explicit factor $1/T$ belongs to $\chi$ and is absent from $D$.

\subsection{The limit of high temperature}

As $T\to\infty$ the density matrix becomes uniform over all $4^V$ states. Temperature then drops out of $C(s)$, whose time dependence comes from $e^{iHs}$ alone. The two static averages can be found by hand. For one bond along $x$ and one spin, write $A=c^\dagger_{x+a}c_x$. This operator raises $P$ by $a$, so its part of the current is $ita(A-A^\dagger)$. Because $A^2=0$, the square is
\begin{equation}
t^2a^2(AA^\dagger+A^\dagger A),\qquad \langle AA^\dagger\rangle=\langle n_{x+a}(1-n_x)\rangle=\tfrac14 ,
\end{equation}
and likewise for $A^\dagger A$. Each bond and spin contributes $t^2a^2/2$, and different bonds or spins are uncorrelated. With one $x$ bond per site and two spins, $\langle J^2\rangle/V=t^2a^2$. The number variance per site is $2\cdot\frac12\cdot\frac12=\frac12$. Defining a current correlation time $\tau_J=\int_0^\infty C(s)\,ds/C(0)$,
\begin{equation}
D_\infty=\frac{t^2a^2\tau_J}{1/2}=2t^2a^2\tau_J,\qquad
\rho\simeq\frac{2a^3}{e^2D_\infty}\,T=\frac{a\,T}{e^2t^2\tau_J}.
\label{law}
\end{equation}

Corrections to $D$ at finite temperature start at relative order $1/T$, since the density matrix is expanded in $H/T$. Together with the $U/2$ in $1/\chi$ they can add a constant to $\rho$, but leave the slope unchanged.

That $D_\infty$ is independent of $T$ does not make it finite. For $U=0$ on a ring, $J$ is a sum of band velocities times conserved occupations. Then $C(s)$ never decays and the integral diverges. Finiteness requires interactions that relax the current, with the lattice made infinite before the time integral is extended to infinity. This is an assumption of the linear law. On a finite ring the integral must be cut off, here by a window:
\begin{equation}
D_\tau=\frac{1}{\langle\delta N^2\rangle}\int_0^\infty e^{-s^2/2\tau^2}C(s)\,ds .
\end{equation}
The same window is used in $\tau_J$.

\section{What became of the scattering rate}

Apply a short field pulse that gives each electron an impulse $q$. The state is multiplied by $e^{iqP}$, so to first order $J$ changes by $-iq[P,J]$. Since $[P,A]=aA$ and $[P,A^\dagger]=-aA^\dagger$, each bond gives $-iq\cdot ita^2(A+A^\dagger)=qta^2(A+A^\dagger)$. The total is $-qa^2K_x$, where $K_x$ is the kinetic energy along $x$. Thus $-\langle K_x\rangle$ measures the current created by the pulse, and the dc conductivity is this initial response times the time for which the current lasts.

At high temperature, $\langle K_x\rangle\simeq-\langle K_xH\rangle/T=-\langle K_x^2\rangle/T$. The square $K_x^2$ has the same bond average as $J^2/a^2$, so
\begin{equation}
-\langle K_x\rangle a^2\simeq\frac{\langle J^2\rangle}{T}.
\label{weight}
\end{equation}
The initial response falls as $1/T$ while its lifetime approaches a constant. Interpreting $\rho\propto T$ with a fixed response would assign this thermal loss to a rate $1/\tau_J\propto T$ that is not there.

Linearity by itself does not refute the Boltzmann equation. With a constant relaxation time $\tau_0$ it gives
\begin{equation}
\sigma=\frac{2e^2}{a^3}\,\overline{v^2\,\frac{f_\varepsilon(1-f_\varepsilon)}{T}}\,\tau_0\;\longrightarrow\;\frac{e^2\,\overline{v^2}\,\tau_0}{2Ta^3}=\frac{e^2t^2\tau_0}{aT},
\end{equation}
using $f_\varepsilon=\frac12$ and $\overline{v^2}=(2ta)^2\,\overline{\sin^2ka}=2t^2a^2$. This is (\ref{law}) with $\tau_0$ in place of $\tau_J$. What can fail is its premise, that an electron travels many lattice spacings between collisions. The size of $D_\infty$ decides that.

\section{Numbers for an eight-site ladder}

Take a two-leg ladder with four rungs, periodic along the legs, and round model parameters $t=0.01$ eV, $U=0.06$ eV, $a=5$ \AA. The bandwidth is $W=6t=0.06$ eV. All 65\,536 many-body states enter the thermal averages. The main window has $\hbar/\tau=0.005$ eV, or $\tau=2\hbar/t$. With $\hbar$ restored, $\hbar D$ is in eV\,\AA$^2$ and $\rho e^2/\hbar$ in \AA.

\begin{center}
\begin{tabular}{rcccc}
$T/W$ & $1/\chi$ (eV) & $\tau_J/\hbar$ (eV$^{-1}$) & $\hbar D$ & $\rho e^2/\hbar$\\
0.5 & 0.114 & 45.1 & 0.421 & 33.8\\
1 & 0.161 & 49.8 & 0.332 & 60.7\\
2 & 0.275 & 50.4 & 0.288 & 119.3\\
20 & 2.431 & 49.9 & 0.253 & 1203
\end{tabular}
\end{center}

Equation (\ref{chi}) with $z=3$ predicts at $T=W$
\begin{equation}
\frac1\chi\simeq0.120+0.030+\frac{0.00060}{0.06}=0.160\ \text{eV},
\end{equation}
against the computed 0.161 eV. At infinite temperature $\tau_J/\hbar=49.8$ eV$^{-1}$, so
\begin{equation}
\hbar D_\infty=2(0.01)^2(5)^2(49.8)=0.249\ \text{eV\,\AA}^2 ,
\end{equation}
and the slope is $2(5)^3/0.24886\simeq1005$ \AA/eV. The slope computed between $10W$ and $20W$ agrees with the limiting one to better than $0.1\%$. In laboratory units it is 3.6 $\mu\Omega$\,cm/K for this window.

From $2W$ to $20W$ the resistivity rises by a factor $1203/119.3=10.1$. The inverse compressibility rises by $2.431/0.275=8.8$, and $D$ falls by $0.288/0.253=1.14$. In logarithms, 94\% of the growth comes from $\chi$ and 6\% from $D$. Over the same range $-\langle K_x\rangle/V$ drops from $8.2\times10^{-4}$ to $0.83\times10^{-4}$ eV, while $\tau_J$ changes by about 1\%.

The table shows something less expected: $\rho$ is close to its linear law before either factor has reached its limit. At $T=W$ the law gives $1005\times0.06=60.3$ \AA, against 60.7 \AA, although $1/\chi$ is a third above $2T$ and $D$ is a third above $D_\infty$. The reason lies in (\ref{fluct}) and (\ref{D}): the variance $\langle\delta N^2\rangle$ multiplies $\chi$ and divides $D$, so its temperature dependence cancels in $\sigma$. What is left is $\langle J^2\rangle\tau_J/T$, and both $\langle J^2\rangle$ and $\tau_J$ are already near their limits. The match at $T=W$ is closer than this argument alone warrants, because $\rho$ crosses the line near there. It lies 1\% below the line at $2W$ and approaches a constant offset of about $-2.7$ \AA\ at high $T$. With the other two windows used below, the deviation at $T=W$ is $+3\%$ and $-1\%$. At $T=W/2$ the agreement is poorer; the resistivity lies about 12\% above the line.

\subsection{How large the resistivity is}

For comparison, take a weak-coupling Boltzmann metal at low temperature with mean free path $a$. Each Fermi crossing of a band contributes $2e^2a/(2\pi)$ to the one-dimensional conductivity, because $\int dk\,|v|(-\partial f/\partial\varepsilon)=1$ there. The bands $-2t\cos ka\pm t$ both cross zero energy, twice each. Four crossings over a ladder cross-section $2a^2$ give
\begin{equation}
\sigma=\frac{4}{2a^2}\,\frac{e^2a}{\pi}=\frac{2e^2}{\pi a},\qquad \frac{\rho e^2}{\hbar}=\frac{\pi a}{2}=7.85\ \text{\AA}.
\end{equation}
At $T=W$ the ladder has 60.7 \AA, or about 2500 $\mu\Omega$\,cm, which is 7.7 times as large. Nothing stops the rise at the yardstick: a diffusivity held near its limit does not bound $\rho$ when $\chi$ can keep falling.

The root-mean-square band velocity $\sqrt2\,ta$ times $\tau_J$ gives a nominal mean free path of 3.5 \AA\ for the main window and 4.6 \AA\ for the longest window used below, both less than one lattice spacing. With such values an electron wave packet with a well-defined momentum between collisions is not a justified picture, even though the Boltzmann expression has the same temperature dependence. The value still grows with the window and reaches 6.5 \AA\ at $\hbar/\tau=0.00125$ eV, because part of the current never decays on this cluster, as described below. The conclusion is therefore limited to the cluster and windows used.

\subsection{What the cluster does not settle}

The value of $D_\infty$ depends on the window. For $\hbar/\tau=0.01$, 0.005 and 0.0025 eV, $\hbar D_\infty$ is 0.194, 0.249 and 0.327 eV\,\AA$^2$, and the slope is 1290, 1005 and 766 \AA/eV. Each doubling of $\tau$ raises $D_\infty$ by about 30\%. Free electrons on a ring give a factor of 2, as a conserved current must, so interactions do relax much of the current. But no plateau is reached, the growth steepens to 41\% and 57\% for two further doublings, and these data do not establish a finite diffusivity for an infinite ladder.

On this cluster the growth has a definite source. At infinite temperature about 5.5\% of $\langle J^2\rangle$ connects states of exactly equal energy and never decays, so it adds to $D_\tau$ a term proportional to $\tau$ and no plateau can form. This term makes up 18\%, 27\% and 42\% of $D_\infty$ for the three windows; without it $\hbar D_\infty$ is 0.160, 0.181 and 0.190 eV\,\AA$^2$. Nearly all of it comes from states away from half filling or with unequal spin populations: the sector with four electrons of each spin carries about 1\% of it. How this weight relaxes in a longer ladder is not determined here. The cluster itself is not converged either. Antiperiodic legs move the main slope from 1005 to 1014 \AA/eV, and in the sector with half filling and equal spin populations $\tau_J$ for the main window rises by about 16\% from four to five rungs. The slope in (\ref{law}) is therefore known here only as a property of this cluster and window, and it changes by tens of per cent from one window to the next. The factor $T$ multiplying it does not depend on that choice: for any fixed window, $C(s)$ loses its temperature dependence at high $T$, and $\chi$ approaches $1/(2T)$. The numerical output below lists the remaining values.

\section*{Table of computed values}
\begin{verbatim}
hopping t = 0.010 eV, repulsion U = 0.060 eV, a = 5.0 angstrom
bandwidth W = 0.0600 eV; many-body states = 65536
main window: hbar/tau = 0.0050 eV
Columns: T/W | kT (eV) | 1/chi (eV) | tau_J/hbar (1/eV)
   0.5 | 0.030 | 0.11399 | 45.09
   1.0 | 0.060 | 0.16114 | 49.77
   2.0 | 0.120 | 0.27530 | 50.37
   5.0 | 0.300 | 0.63205 | 50.14
  10.0 | 0.600 | 1.23101 | 49.98
  20.0 | 1.200 | 2.43050 | 49.88
Columns: T/W | hbar D (eV angstrom^2) | rho e^2/hbar (angstrom)
   0.5 | 0.42106 | 33.84
   1.0 | 0.33208 | 60.65
   2.0 | 0.28838 | 119.33
   5.0 | 0.26401 | 299.25
  10.0 | 0.25632 | 600.34
  20.0 | 0.25256 | 1202.95
Columns: T/W | -<Kx>/V (eV) | -<Kx> T a^2/<J^2> (no unit)
   0.5 | 0.002748 | 0.8387
   1.0 | 0.001577 | 0.9523
   2.0 | 0.000822 | 0.9875
   5.0 | 0.000333 | 0.9980
  10.0 | 0.000167 | 0.9995
  20.0 | 0.000083 | 0.9999
Infinite temperature, by window:
  hbar/tau = 0.0100 eV: hbar D = 0.19382 eV angstrom^2, slope = 1289.9 angstrom/eV
  hbar/tau = 0.0050 eV: hbar D = 0.24886 eV angstrom^2, slope = 1004.6 angstrom/eV
  hbar/tau = 0.0025 eV: hbar D = 0.32654 eV angstrom^2, slope = 765.6 angstrom/eV
D growth on halving hbar/tau from 0.5 t: U>0 ladder 1.312, U=0 ring 2.000
Var N/V = 0.5000, <J^2>/(V t^2 a^2) = 1.0000 at infinite T
tau_J/hbar at infinite T = 49.77 1/eV
mean free path sqrt(2) t a tau_J = 3.52 angstrom
slope of rho e^2/hbar, 10W to 20W = 1004.4 angstrom/eV
slope from 2a^3/(hbar D_inf) = 1004.6 angstrom/eV
same limiting slope = 3.556 microohm cm/K
growth of ln rho from 2W to 20W: chi share 0.943, D share 0.057
Boltzmann yardstick (path = a): rho e^2/hbar = 7.85 angstrom
rho at T = W over yardstick = 7.72
rho at T = W = 2492 microohm cm
1/chi next coefficient: cluster 0.000602 eV^2, formula 0.000600 eV^2
filling test: n = 1.3750, constant in 1/chi = 0.03036 eV, U/2 = 0.03000 eV
\end{verbatim}
